# Retardance of a Stressed Fused-Silica Plate, with First Corrections: a numerical check

```python
"""Stress-induced retardance of a fused-silica plate.

Result under test: delta = 360 deg * C * stress * thickness / wavelength,
about 20 deg for C = 3.5e-12 /Pa, 10 MPa, 1 mm, 633 nm.
delta: phase of light polarized along the stress minus phase of light polarized
across it (fields exp(i(kz - wt)), tension positive), single pass.
C: stress-optic coefficient, n_par - n_perp = C * stress.
p11, p12: photoelastic constants; E: Young modulus; nu: Poisson ratio.
Silica constants are rough typical values.
"""
import numpy as np
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

C = 3.5e-12            # 1/Pa
stress = 10e6          # Pa
thickness = 1e-3       # m
wavelength = 633e-9    # m
n = 1.457
young = 73e9           # Pa
nu = 0.17
p11, p12 = 0.12, 0.27
strength = 50e6        # Pa, rough tensile strength
residual_per_length = 5e-9 / 1e-2   # 5 nm of path difference per cm
tilt = np.radians(5.0)
k0 = 2 * np.pi / wavelength


def retardance_deg(coefficient, load):
    return 360 * coefficient * load * thickness / wavelength


def unit_vectors(azimuth):
    c, s = np.cos(azimuth), np.sin(azimuth)
    return np.array([c, s]), np.array([-s, c])


def stressed_permittivity(load, azimuth):
    """Full 3x3 permittivity from Hooke's law and the photoelastic law."""
    along = np.array([np.cos(azimuth), np.sin(azimuth), 0.0])
    stress_tensor = load * np.outer(along, along)
    one = np.eye(3)
    strain = ((1 + nu) * stress_tensor
              - nu * np.trace(stress_tensor) * one) / young
    delta_b = p12 * np.trace(strain) * one + (p11 - p12) * strain
    return np.linalg.inv(one / n**2 + delta_b)


def transmitted_jones(eps, depth):
    """Maxwell's equations at normal incidence, air on both sides."""
    zero, one = np.zeros((2, 2)), np.eye(2)
    m = expm(1j * k0 * depth * np.block([[zero, one], [eps, zero]]))
    a, b, c, d = m[:2, :2], m[:2, 2:], m[2:, :2], m[2:, 2:]
    reflected = -np.linalg.solve(a - b - c + d, a + b - c - d)
    return a + b + (a - b) @ reflected


def fringe_scan(eps, azimuth, points=200):
    """Retardance (deg) while the thickness runs through one fringe."""
    par, perp = unit_vectors(azimuth)
    offsets = ((np.arange(points) + 0.5) / points - 0.5) * wavelength / (2 * n)
    values = []
    for offset in offsets:
        jones = transmitted_jones(eps, thickness + offset)
        assert abs(par @ jones @ perp) < 1e-7   # stress axis is an eigenaxis
        values.append(np.angle((par @ jones @ par)
                               * np.conj(perp @ jones @ perp), deg=True))
    return np.array(values)


def retarder(delta, azimuth):
    slow, fast = unit_vectors(azimuth)
    return (np.exp(0.5j * delta) * np.outer(slow, slow)
            + np.exp(-0.5j * delta) * np.outer(fast, fast))


# Main estimate
delta_deg = retardance_deg(C, stress)
delta = np.radians(delta_deg)
assert abs(delta_deg - 20) < 0.5

# Coefficient from photoelastic constants against the full tensor and Maxwell
C_model = 0.5 * n**3 * (p12 - p11) * (1 + nu) / young
model_deg = retardance_deg(C_model, stress)
azimuth = np.radians(30.0)
maxwell_deg = {}
for load in (stress, -stress):
    eps = stressed_permittivity(load, azimuth)[:2, :2]
    maxwell_deg[load] = fringe_scan(eps, azimuth).mean()
    # tolerance covers the second-order term of the index change
    assert abs(maxwell_deg[load] - retardance_deg(C_model, load)) < 0.005
eps_axis = stressed_permittivity(stress, 0.0)
dn_par = np.sqrt(eps_axis[0, 0]) - n
dn_perp = np.sqrt(eps_axis[1, 1]) - n
assert dn_par > dn_perp
assert abs((dn_par - dn_perp) / (C_model * stress) - 1) < 3e-4

# Face reflections for the stated coefficient
R = ((n - 1) / (n + 1))**2
n_par = n + C * stress
scan = fringe_scan(np.diag([n_par**2, n**2]), 0.0)
shift_up = np.degrees(2 * np.arctan(R * np.sin(delta) / (1 - R * np.cos(delta))))
shift_down = np.degrees(2 * np.arctan(R * np.sin(delta) / (1 + R * np.cos(delta))))
assert abs(scan.mean() - delta_deg) < 1e-3
# tolerance covers the thickness change within the fringe and the grid
assert abs(scan.max() - delta_deg - shift_up) < 0.01
assert abs(delta_deg - scan.min() - shift_down) < 0.01

# Polarimeter readings from Jones matrices, polarizer at 45 deg to the stress
polarizer, crossed = unit_vectors(np.pi / 4)
after_plate = retarder(delta, 0.0) @ polarizer
leak = abs(crossed @ after_plate)**2
assert abs(leak - np.sin(delta / 2)**2) < 1e-12
after_quarter = retarder(np.pi / 2, np.pi / 4) @ after_plate
search = minimize_scalar(
    lambda angle: abs(unit_vectors(angle)[0] @ after_quarter)**2,
    bounds=(np.pi / 2, np.pi), method="bounded", options={"xatol": 1e-10})
extinction_deg = np.degrees(search.x)
rotation_deg = 135 - extinction_deg
assert search.fun < 1e-10
assert abs(rotation_deg - delta_deg / 2) < 1e-4

# Residual birefringence at any azimuth
residual_path = residual_per_length * thickness
residual_deg = 360 * residual_path / wavelength
totals = []
for angle in np.linspace(0, np.pi, 181):
    product = retarder(np.radians(residual_deg), angle) @ retarder(delta, 0.0)
    totals.append(np.degrees(2 * np.arccos(abs(np.trace(product)) / 2)))
assert abs(max(totals) - delta_deg - residual_deg) < 1e-6
assert abs(delta_deg - min(totals) - residual_deg) < 1e-6


# Tilt: normal wave-vector components in the stressed plate
def tilted_deg(eps_in_plane, eps_normal, eps_out_of_plane):
    """Phase of in-plane minus out-of-plane polarized wave, in degrees."""
    s2 = np.sin(tilt)**2
    kz_in = np.sqrt(eps_in_plane * (1 - s2 / eps_normal))
    kz_out = np.sqrt(eps_out_of_plane - s2)
    return np.degrees(k0 * thickness * (kz_in - kz_out))


cos_inside = np.sqrt(1 - (np.sin(tilt) / n)**2)
about_perp = tilted_deg(n_par**2, n**2, n**2)
about_stress = -tilted_deg(n**2, n**2, n_par**2)
assert abs(about_perp - delta_deg * cos_inside) < 1e-3
assert abs(about_stress - delta_deg / cos_inside) < 1e-3

thinning = nu * stress / young
full_wave_stress = wavelength / (C * thickness)
assert stress < strength < full_wave_stress

print(f"Stress-optic coefficient, stated: {C*1e12:.2f} 1e-12/Pa")
print(f"Stress: {stress/1e6:.1f} MPa")
print(f"Thickness: {thickness*1e3:.1f} mm")
print(f"Wavelength: {wavelength*1e9:.0f} nm")
print(f"Index difference n_par - n_perp: {C*stress:.2e}")
print(f"Optical path difference: {C*stress*thickness*1e9:.1f} nm")
print(f"Fraction of a wave: {delta_deg/360:.5f}")
print(f"Retardance: {delta_deg:.2f} deg")
print(f"Retardance: {delta:.4f} rad")
print(f"Retardance per stress: {delta_deg/(stress/1e6):.3f} deg/MPa")
print(f"Stress for one full wave: {full_wave_stress/1e6:.0f} MPa")
print(f"Rough tensile strength: {strength/1e6:.0f} MPa")
print("-- coefficient from rough silica constants --")
print(f"Refractive index: {n:.3f}")
print(f"Young modulus: {young/1e9:.0f} GPa")
print(f"Poisson ratio: {nu:.2f}")
print(f"Photoelastic constants p11, p12: {p11:.2f}, {p12:.2f}")
print(f"Index change along stress: {dn_par:.2e}")
print(f"Index change across stress: {dn_perp:.2e}")
print(f"Stress-optic coefficient, model: {C_model*1e12:.2f} 1e-12/Pa")
print(f"Retardance with model coefficient: {model_deg:.2f} deg")
print(f"Same from Maxwell, tension: {maxwell_deg[stress]:.2f} deg")
print(f"Same from Maxwell, compression: {maxwell_deg[-stress]:.2f} deg")
print("-- single-pass polarimeter readings, stated coefficient --")
print(f"Crossed-polarizer transmission: {100*leak:.2f} %")
print(f"Senarmont rotation: {rotation_deg:.2f} deg")
print(f"Analyser azimuth at extinction: {extinction_deg:.2f} deg")
print("-- neglected effects --")
print(f"Change from model coefficient: {model_deg-delta_deg:+.2f} deg")
print(f"Reflectance of one face: {100*R:.2f} %")
print(f"Reflections, largest increase: {shift_up:.2f} deg")
print(f"Reflections, largest decrease: {shift_down:.2f} deg")
print(f"Maxwell scan, lowest retardance: {scan.min():.2f} deg")
print(f"Maxwell scan, highest retardance: {scan.max():.2f} deg")
print(f"Maxwell scan, fringe average: {scan.mean():.2f} deg")
print(f"Residual birefringence: {residual_per_length*1e7:.1f} nm/cm")
print(f"Residual path difference: {residual_path*1e9:.2f} nm")
print(f"Residual retardance, largest change: {residual_deg:.2f} deg")
print(f"Tilt of plate: {np.degrees(tilt):.1f} deg")
print(f"Tilt about stress axis, single-pass change: {about_stress-delta_deg:+.3f} deg")
print(f"Tilt about perpendicular, single-pass change: {about_perp-delta_deg:+.3f} deg")
print(f"Relative thinning of plate: {thinning:.1e}")
print(f"Thinning, single-pass change of retardance: {-thinning*delta_deg:.5f} deg")
print("every check passed")
```

Running it gives:

```
Stress-optic coefficient, stated: 3.50 1e-12/Pa
Stress: 10.0 MPa
Thickness: 1.0 mm
Wavelength: 633 nm
Index difference n_par - n_perp: 3.50e-05
Optical path difference: 35.0 nm
Fraction of a wave: 0.05529
Retardance: 19.91 deg
Retardance: 0.3474 rad
Retardance per stress: 1.991 deg/MPa
Stress for one full wave: 181 MPa
Rough tensile strength: 50 MPa
-- coefficient from rough silica constants --
Refractive index: 1.457
Young modulus: 73 GPa
Poisson ratio: 0.17
Photoelastic constants p11, p12: 0.12, 0.27
Index change along stress: -5.97e-06
Index change across stress: -4.32e-05
Stress-optic coefficient, model: 3.72 1e-12/Pa
Retardance with model coefficient: 21.14 deg
Same from Maxwell, tension: 21.14 deg
Same from Maxwell, compression: -21.15 deg
-- single-pass polarimeter readings, stated coefficient --
Crossed-polarizer transmission: 2.99 %
Senarmont rotation: 9.95 deg
Analyser azimuth at extinction: 125.05 deg
-- neglected effects --
Change from model coefficient: +1.24 deg
Reflectance of one face: 3.46 %
Reflections, largest increase: 1.40 deg
Reflections, largest decrease: 1.31 deg
Maxwell scan, lowest retardance: 18.60 deg
Maxwell scan, highest retardance: 21.30 deg
Maxwell scan, fringe average: 19.91 deg
Residual birefringence: 5.0 nm/cm
Residual path difference: 0.50 nm
Residual retardance, largest change: 0.28 deg
Tilt of plate: 5.0 deg
Tilt about stress axis, single-pass change: +0.036 deg
Tilt about perpendicular, single-pass change: -0.036 deg
Relative thinning of plate: 2.3e-05
Thinning, single-pass change of retardance: -0.00046 deg
every check passed
```
